\section*{Film thickness in a two-layer gate stack of fixed equivalent oxide thickness}

\section*{Problem}

A transistor gate stack has two insulating layers between the silicon and a metal gate: a silicon dioxide interlayer of thickness $t_i=0.5$ nm and, above it, an oxide film of relative permittivity $k=20$ and thickness $t$. The equivalent oxide thickness (EOT) of the stack must not exceed $T=0.8$ nm.

\begin{enumerate}
\item What is the largest allowed $t$?
\item The interlayer grows by $\Delta t_i=0.1$ nm. How does the largest allowed $t$ change? What happens instead if the film has already been deposited at its original limit?
\end{enumerate}

The EOT is the thickness of pure silicon dioxide, of relative permittivity $k_o=3.9$, that has the same capacitance per area as the stack. Take the layers as flat, uniform and linear, with sharp interfaces and no charge inside them or between them. Growth adds silicon dioxide and leaves the film intact.

\section*{Hints}

\begin{enumerate}
\item With no free charge at the interface between the layers, which is continuous across it: the electric field $E$ or the displacement $D$?
\item Write the total voltage as a sum of field times thickness, and compare it with the voltage across pure silicon dioxide carrying the same charge.
\item How much of the 0.8 nm does the interlayer use? The film must fit its \emph{equivalent} thickness, not its physical thickness, into the rest.
\item In the second question, decide what is held fixed: the EOT or the film thickness.
\end{enumerate}

\section*{Solution}

\subsection*{Equivalent thickness of the stack}

Let the gate carry charge $\sigma$ per area. Gauss's law gives a displacement of magnitude $D=\sigma$ in the insulator. It is the same in both layers, because there is no charge within or between them. The fields therefore differ:
\begin{equation}
E_i=\frac{D}{\varepsilon_0 k_o},\qquad
E_f=\frac{D}{\varepsilon_0 k},
\end{equation}
where $i$ denotes the interlayer and $f$ the film. Each field is uniform, so the voltage across the insulator is
\begin{equation}
V=E_i t_i+E_f t
=\frac{D}{\varepsilon_0}\left(\frac{t_i}{k_o}+\frac{t}{k}\right).
\end{equation}
Dividing by $\sigma=D$ gives the inverse capacitance per area,
\begin{equation}
\frac1C=\frac V\sigma
=\frac1{\varepsilon_0}\left(\frac{t_i}{k_o}+\frac tk\right).
\end{equation}
A pure silicon dioxide layer of thickness $t_{\rm EOT}$ has $1/C=t_{\rm EOT}/(\varepsilon_0k_o)$. Equating the two expressions and multiplying by $\varepsilon_0k_o$,
\begin{equation}
t_{\rm EOT}=t_i+\frac{k_o}{k}\,t .
\label{eot}
\end{equation}
The interlayer counts at its full thickness. The film counts at the reduced fraction $3.9/20=0.195$.

\subsection*{Question 1: the thickest film}

The requirement is
\begin{equation}
t_i+\frac{k_o}{k}t\le T .
\end{equation}
Subtract $t_i$, then multiply by the positive number $k/k_o$, which preserves the direction of the inequality:
\begin{equation}
t\le t_{\max}=\frac{k}{k_o}(T-t_i).
\label{tmax}
\end{equation}
With the given numbers,
\begin{equation}
t_{\max}=\frac{20}{3.9}(0.8-0.5)\ {\rm nm}
=5.128\times0.3\ {\rm nm}=1.538\ {\rm nm}.
\end{equation}
The thickest allowed film is \textbf{1.538 nm}, just under 1.54 nm. A numerical solution of Poisson's equation for the two layers, searched for the film thickness that gives the capacitance of 0.8 nm of silicon dioxide, also returns 1.538 nm.

Because this is an upper limit, a coarser specification must be rounded down. A 1.5 nm film gives $0.5+0.195\times1.5=0.79$ nm and passes; a 1.6 nm film gives $0.81$ nm and fails.

Two limits show what equation (\ref{tmax}) says. If $k=k_o$, the film is electrically the same as the interlayer and $t_{\max}=T-t_i$, as it must be. If $t_i$ reaches $T$, the allowance falls to zero: the interlayer alone has used the whole EOT, and no film of positive thickness fits, however large its finite permittivity.

\subsection*{Question 2: the interlayer grows}

\paragraph{The film may be redesigned.}
Hold $T$ and $k$ fixed and subtract the old limit from the new one:
\begin{align}
\Delta t_{\max}
&=\frac{k}{k_o}\left[T-(t_i+\Delta t_i)\right]
-\frac{k}{k_o}(T-t_i)\\
&=-\frac{k}{k_o}\Delta t_i
=-5.128\times0.1\ {\rm nm}=-0.513\ {\rm nm}.
\end{align}
The allowance \textbf{falls by about 0.51 nm}, from 1.54 to 1.03 nm. This is one third of the original film, because 0.1 nm is one third of the 0.3 nm of EOT that was available to it. The factor of about five is the permittivity ratio: each nanometre of added silicon dioxide takes up as much EOT as 5.1 nm of film.

\paragraph{The film is already deposited.}
Now hold $t=1.538$ nm fixed. Equation (\ref{eot}) gives $\Delta t_{\rm EOT}=\Delta t_i$, so the EOT rises to 0.9 nm and the requirement is missed. Since $C\propto1/t_{\rm EOT}$ and the original EOT was $T$, the loss relative to the original insulator capacitance is
\begin{equation}
1-\frac{C_{\rm after}}{C_{\rm before}}
=1-\frac{T}{T+\Delta t_i}
=\frac{\Delta t_i}{T+\Delta t_i}
=\frac{0.1}{0.9}=11.1\%.
\end{equation}
The capacitance falls from 4.32 to 3.84 $\mu$F/cm$^2$.

If the growth is expected to follow deposition, the film must be chosen for the final interlayer. A film of 1.02 nm, rounded down from the limit of 1.026 nm, starts with an EOT just under 0.7 nm and ends just under 0.8 nm.

\section*{The numbers beside a real gate stack}

The parameters are roughly those of a hafnium dioxide film on silicon. The permittivity of such a film depends on its structure and preparation. With $k=18$ the limit is 1.38 nm, and with $k=22$ it is 1.69 nm, so a 10\% uncertainty in $k$ moves the answer by about 0.15 nm. Layers this thin are only a few atomic spacings thick, which makes sharp interfaces and bulk permittivities approximations; the third decimal place above serves to follow the arithmetic, not to specify a film.

The EOT describes the insulator alone. In a transistor the electrons on the silicon side lie at a finite depth, and filling their states also costs voltage. Let $\mu$ be the Fermi level measured from the silicon conduction-band edge at the surface, and let $\sigma_n$ be the magnitude of the electron charge per area. At fixed depletion charge, a change of gate voltage is
\begin{equation}
dV_g=\frac{d\sigma_n}{C}+\frac{d\mu}{e}.
\end{equation}
Define a silicon thickness $t_s$ by writing the second term as $t_s\,d\sigma_n/(11.7\,\varepsilon_0)$, where 11.7 is the permittivity of silicon. Then
\begin{equation}
\frac{dV_g}{d\sigma_n}
=\frac{1}{\varepsilon_0k_o}
\left(t_{\rm EOT}+\frac{3.9}{11.7}t_s\right).
\end{equation}
A Schrödinger--Poisson calculation at 300 K, with 0.7 V across the insulator, $1.39\times10^{13}$ electrons per cm$^2$ and a rough depletion density of $5\times10^{12}$ per cm$^2$, gives $t_s=1.05$ nm. This adds $1.05/3=0.35$ nm of equivalent oxide. The total is 1.15 nm, so the gate capacitance is about 30\% below that of the insulator alone. The calculation leaves out exchange, penetration of the electrons into the oxide, band nonparabolicity and the curvature of the depletion potential. The curvature hardly matters, but the other three lower the result: rough estimates of them together give $t_s\approx0.8$ nm, about 0.27 nm of added equivalent oxide, a capacitance about 25\% below that of the insulator, and a lowest subband near 0.25 eV rather than the 0.318 eV used below. This correction does not alter the answer to an EOT specification, but it would matter if 0.8 nm were the limit on the total.

Tunnelling is a separate constraint. For an electron of energy $\mathcal E$ under a barrier $U(z)$, with tunnelling mass $m(z)$, the transmission varies mainly as $e^{-G}$, where
\begin{equation}
G=\frac{2}{\hbar}\int\sqrt{2m(z)\,[U(z)-\mathcal E]}\;dz .
\end{equation}
Take rough barriers of 3.1 eV in silicon dioxide and 1.5 eV in the film, with masses of 0.50 and 0.17 electron masses. The electron is in the lowest subband, 0.318 eV above the surface band edge, and the insulator voltage is held at 0.7 V. All three insulators below have an EOT of 0.8 nm:

\begin{center}
\begin{tabular}{lc}
Insulator & $G$\\
0.8 nm silicon dioxide & 9.03\\
0.5 nm interlayer, 1.54 nm film & 10.88\\
0.6 nm interlayer, 1.03 nm film & 10.16
\end{tabular}
\end{center}

In this model the original stack transmits about 6 times less than pure silicon dioxide. The redesigned stack transmits about twice as much as the original, although its EOT is the same. A transfer-matrix solution of the wave equation, which includes reflection at the interfaces and takes the electron's kinetic energy in the metal as 5 eV, gives ratios of 6.5 and 2.0. The ratios depend strongly on the rough film parameters: for film masses from 0.11 to 0.22 electron masses and film barriers from 1.3 to 1.7 eV, the exponent gives 1.1 to 31 for the first ratio and 1.1 to 3.5 for the second. The silicon dioxide mass is also uncertain: from 0.3 to 0.6 electron masses the first ratio goes from 13 to 4.7, and an oxide mass of 0.6 combined with the lowest film mass and barrier above brings it to 0.8, so that the stack would transmit more than pure oxide. A subband at 0.25 eV gives about 8 and 2.2. The ratios refer to a single electron energy, so they do not predict a leakage current, which involves other energies and defects. They do show that equal EOT does not mean equal tunnelling.

\section*{Variation 1: an interlayer of higher permittivity}

Suppose intermixing gives the 0.5 nm interlayer a permittivity $k_i=5$ instead of 3.9. What is the thickest film for the same EOT limit?

The interlayer must now be converted to equivalent oxide as well:
\begin{equation}
\frac{k_o}{k_i}t_i+\frac{k_o}{k}t\le T
\quad\Longrightarrow\quad
t_{\max}=\frac{k}{k_o}\left(T-\frac{k_o}{k_i}t_i\right).
\end{equation}
The interlayer uses $(3.9/5)\times0.5=0.39$ nm of EOT and leaves 0.41 nm, so
\begin{equation}
t_{\max}=5.128\times0.41\ {\rm nm}=2.10\ {\rm nm}.
\end{equation}
The allowance rises by 0.56 nm. For these numbers, the uncertain nature of the interlayer matters more than a 10\% uncertainty in the film permittivity.

\section*{Variation 2: the field in each layer}

The original stack, at its limiting film thickness, has 0.7 V across the insulator. What are the two fields, and how is the voltage shared?

Substituting equation (\ref{eot}) into the voltage sum gives $V=D\,t_{\rm EOT}/(\varepsilon_0k_o)=E_i\,t_{\rm EOT}$. Hence
\begin{align}
E_i&=\frac{V}{t_{\rm EOT}}
=\frac{0.7\ {\rm V}}{0.8\ {\rm nm}}
=8.75\ {\rm MV/cm},\\
E_f&=\frac{k_o}{k}E_i=0.195\times8.75\ {\rm MV/cm}
=1.71\ {\rm MV/cm},
\end{align}
using $1\ {\rm V/nm}=10\ {\rm MV/cm}$. The interlayer takes $0.875\times0.5=0.44$ V, and the film takes the remaining 0.26 V. The thinner layer carries more of the voltage because its permittivity is lower.

Rough breakdown fields are 15 MV/cm for such a thin silicon dioxide layer and 5 MV/cm for the film. The interlayer is at 58\% of its value and the film at 34\%, so by this measure the interlayer is closer to its limit. Being below a breakdown field does not establish a long operating life, since damage can accumulate at lower fields.

\section*{Table of computed values}
\begin{verbatim}
Target EOT: 0.8 nm
Initial interlayer: 0.5 nm
Interlayer growth: 0.1 nm
SiO2 permittivity: 3.9
Film permittivity: 20.0
EOT left for film: 0.3 nm
Film nm per nm of EOT: 5.128
Thickest film: 1.538 nm
Thickest film, Poisson root: 1.538 nm
Thickest film after growth: 1.026 nm
Change of allowed film: -0.513 nm
EOT after growth, film unchanged: 0.900 nm
Insulator capacitance before: 4.316 uF/cm2
Insulator capacitance after: 3.837 uF/cm2
Capacitance loss, film unchanged: 11.1 %
Allowed film if k=18: 1.385 nm
Allowed film if k=22: 1.692 nm
Allowed film if interlayer k=5: 2.103 nm
Insulator voltage: 0.7 V
Interlayer field: 8.75 MV/cm
Film field: 1.71 MV/cm
Rough interlayer breakdown: 15 MV/cm
Rough film breakdown: 5 MV/cm
Temperature: 300 K
Depletion density, rough: 5.0 1e12/cm2
Inversion density: 13.9 1e12/cm2
Lowest subband above surface edge: 0.318 eV
Fermi level above surface edge: 0.394 eV
Mean electron depth: 1.10 nm
Added silicon thickness: 1.05 nm
Its mesh shift: 0.00027 nm
Its box shift: -0.00000 nm
Added oxide equivalent: 0.35 nm
Total capacitance thickness: 1.15 nm
SiO2 tunnel mass, rough: 0.50 m_e
SiO2 barrier, rough: 3.1 eV
Film tunnel mass, rough: 0.17 m_e
Film barrier, rough: 1.5 eV
Tunnel exponent, 0.8 nm SiO2: 9.03
Tunnel exponent, stack: 10.88
Tunnel exponent, redesigned stack: 10.16
SiO2/stack transmission, exponent: 6.3
SiO2/stack transmission, matrix: 6.5
Redesigned/original, exponent: 2.04
Redesigned/original, matrix: 2.04
\end{verbatim}
